# Weaire–Thorpe spectrum of a fourfold network from its connectivity matrix: a program that tests the result

```python
"""
Weaire-Thorpe model on any fourfold network, energies from the p level.
Result under test: for each eigenvalue eps of the connectivity matrix A,
    E = 2*V1 +- sqrt(4*V1**2 + V2**2 + eps*V1*V2),
plus N levels at +V2 and N levels at -V2 (N = number of sites).
V1: coupling of orbitals on one site (diagonal included), V2: coupling
of the two orbitals on one bond. S maps a site to the normalized sum of
its four orbitals; B swaps the two orbitals of every bond.
c: connected components of the network, b: bipartite components.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import block_diag
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(12)


def diamond(cells):
    """Connectivity and directed bonds of a periodic diamond network."""
    size = 4 * cells
    steps = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    first = [tuple(4 * np.array(n) + f) for n in np.ndindex(cells, cells, cells)
             for f in fcc]
    second = [tuple((np.array(r) + 1) % size) for r in first]
    index = {r: n for n, r in enumerate(first + second)}
    A = np.zeros((len(index), len(index)), dtype=int)
    bonds, directions = [], []
    for r in first:
        for d in steps:
            neighbour = index[tuple((np.array(r) + d) % size)]
            bonds.append((index[r], neighbour))
            directions.append(d / np.sqrt(3))
            A[index[r], neighbour] += 1
            A[neighbour, index[r]] += 1
    return A, bonds, np.array(directions)


def switch_bonds(A, wanted):
    """Exchange neighbours across bonds; keep four bonds, no triangles."""
    A = A.copy()
    done = 0
    for _ in range(200 * wanted):
        if done == wanted:
            break
        i = rng.integers(len(A))
        j = rng.choice(np.flatnonzero(A[i]))
        k = rng.choice(np.flatnonzero(A[i]))
        m = rng.choice(np.flatnonzero(A[j]))
        if len({i, j, k, m}) < 4 or A[i, m] or A[j, k]:
            continue
        trial = A.copy()
        for p, q, value in ((i, k, 0), (j, m, 0), (i, m, 1), (j, k, 1)):
            trial[p, q] = trial[q, p] = value
        if trial[i] @ trial[m] or trial[j] @ trial[k]:
            continue
        A = trial
        done += 1
    assert done == wanted
    return A


def bond_list(A):
    return [tuple(x) for x in np.argwhere(np.triu(A))]


def orbital_pairs(bonds, sites):
    """Give each bond one unused orbital on each of its two sites."""
    used = np.zeros(sites, dtype=int)
    pairs = []
    for i, j in bonds:
        pairs.append((4 * i + used[i], 4 * j + used[j]))
        used[i] += 1
        used[j] += 1
    assert np.all(used == 4)
    return np.array(pairs)


def swap_matrix(pairs, sites, strength=1):
    B = np.zeros((4 * sites, 4 * sites))
    B[pairs[:, 0], pairs[:, 1]] = strength
    B[pairs[:, 1], pairs[:, 0]] = strength
    return B


def hamiltonian(B, V1, V2):
    return V1 * np.kron(np.eye(len(B) // 4), np.ones((4, 4))) + V2 * B


def roots(eps, V1, V2):
    radicand = 4 * V1**2 + V2**2 + eps * V1 * V2
    root = np.sqrt(np.maximum(radicand, 0))
    return 2 * V1 - root, 2 * V1 + root


def component_counts(A):
    c = connected_components(csr_matrix(A), directed=False)[0]
    cover = np.kron(np.array([[0, 1], [1, 0]]), A)
    total = connected_components(csr_matrix(cover), directed=False)[0]
    return c, total - c


def count_at(levels, energy):
    return int(np.sum(np.abs(levels - energy) < 1e-7))


def check_network(A, V1, V2):
    """Compare direct diagonalization with the reduction to A."""
    N = len(A)
    B = swap_matrix(orbital_pairs(bond_list(A), N), N)
    S = np.kron(np.eye(N), np.ones((4, 1)) / 2)
    assert np.allclose(S.T @ B @ S, A / 4)
    H = hamiltonian(B, V1, V2)
    levels = np.linalg.eigvalsh(H)
    eps, phi = np.linalg.eigh(A.astype(float))
    low, high = roots(eps, V1, V2)
    predicted = np.sort(np.concatenate([low, high, [V2] * N, [-V2] * N]))
    error = np.max(np.abs(levels - predicted))
    assert error < 1e-6  # square roots magnify rounding at a zero radicand
    c, b = component_counts(A)
    assert count_at(levels, V2) == N + b
    assert count_at(levels, -V2) == N + c
    for E in (low, high):
        psi = (S @ phi) * E + V2 * (B @ S @ phi)
        assert np.max(np.abs(H @ psi - psi * E)) < 1e-8
    return levels, eps, error


# Exact integer characteristic polynomial: five mutually bonded sites.
K5 = np.ones((5, 5), dtype=int) - np.eye(5, dtype=int)
B5 = swap_matrix(orbital_pairs(bond_list(K5), 5), 5)
x = sp.symbols("x")
for v1, v2 in ((2, 3), (-1, 4)):
    H5 = sp.Matrix(hamiltonian(B5, v1, v2).astype(int).tolist())
    direct = H5.charpoly(x).as_expr()
    y = (x**2 - 4 * v1 * x - v2**2) / sp.Integer(v1 * v2)
    pA = sp.Matrix(K5.tolist()).charpoly(x).as_expr().subs(x, y)
    reduced = (x**2 - v2**2)**5 * sp.Integer(v1 * v2)**5 * pA
    assert sp.expand(direct - reduced) == 0

# At eps = 4 the root E = -V2 carries no state: its vector vanishes.
uniform = np.ones(20) / np.sqrt(20)
assert np.linalg.norm(-3.0 * uniform + 3.0 * (B5 @ uniform)) < 1e-12

# Networks with several components, and several sign regimes.
K44 = np.kron(np.array([[0, 1], [1, 0]]), np.ones((4, 4), dtype=int))
mixed = block_diag(K5, K44)
small_crystal = diamond(2)[0]
small_switched = switch_bonds(small_crystal, 25)
for v1, v2 in ((-1.75, -4.5), (-2.5, -3.0), (1.2, -2.0)):
    for network in (K5, K44, mixed, small_crystal, small_switched):
        check_network(network, v1, v2)

# Worked example: rough values in the regime of silicon, in eV.
V1, V2 = -1.75, -4.5
crystal, crystal_bonds, directions = diamond(3)
switches = 100
switched = switch_bonds(crystal, switches)
N = len(crystal)
print(f"sites N = {N}, orbitals = {4*N}, bonds = {2*N}")
print(f"V1 = {V1:.2f} eV, V2 = {V2:.2f} eV")
print(f"s level below p level by {-4*V1:.2f} eV")
print(f"bond switches = {switches}")
low0, high0 = roots(0.0, V1, V2)
print(f"roots at eps=0: {low0:.4f} and {high0:.4f} eV")
bound = 2 * abs(V2) - 4 * abs(V1)
print(f"lower bound of gap = {bound:.4f} eV")
gaps = {}
for name, A in (("diamond", crystal), ("switched", switched)):
    levels, eps, error = check_network(A, V1, V2)
    c, b = component_counts(A)
    gap = levels[2 * N] - levels[2 * N - 1]
    formula_gap = abs(V2) + roots(eps[0], V1, V2)[1]
    assert abs(gap - formula_gap) < 1e-8
    assert gap >= bound - 1e-8
    if b == 0:
        assert eps[0] > -4 + 1e-8
    gaps[name] = gap
    triangles = np.trace(A @ A @ A)
    assert triangles == 0
    five_rings = int(np.trace(np.linalg.matrix_power(A, 5))) // 10
    print(f"{name}: components c={c}, bipartite b={b}")
    print(f"{name}: five-membered rings = {five_rings}")
    print(f"{name}: eps from {eps[0]:.4f} to {eps[-1]:.4f}")
    print(f"{name}: levels at V2 = {count_at(levels, V2)}")
    print(f"{name}: levels at -V2 = {count_at(levels, -V2)}")
    print(f"{name}: lowest level = {levels[0]:.4f} eV")
    print(f"{name}: highest filled = {levels[2*N-1]:.4f} eV")
    print(f"{name}: lowest empty = {levels[2*N]:.4f} eV")
    print(f"{name}: gap = {gap:.4f} eV")
    print(f"{name}: largest level error = {error:.1e} eV")
assert abs(gaps["diamond"] - bound) < 1e-8
assert gaps["switched"] > gaps["diamond"]
print(f"gap increase by switching = {gaps['switched']-gaps['diamond']:.4f} eV")

# Neglected effect: spread of bond lengths, with V2 varying as length**-2.
pairs = orbital_pairs(bond_list(switched), N)
length_spread = 0.02
strength = (1 + length_spread * rng.standard_normal(2 * N))**-2
levels = np.linalg.eigvalsh(
    hamiltonian(swap_matrix(pairs, N, strength), V1, V2))
print(f"assumed rms bond-length spread = {100*length_spread:.1f} %")
print(f"rms width of filled flat levels = {np.std(levels[N:2*N]):.3f} eV")
print(f"gap with length spread = {levels[2*N]-levels[2*N-1]:.3f} eV")

# Neglected effect: unequal hybrids, with V2 held fixed.
u = np.maximum(1 + 0.25 * rng.standard_normal((N, 4)), 0.2)
u /= np.linalg.norm(u, axis=1)[:, None]
ratio = u**2 / (1 - u**2)
p, q = np.triu_indices(4, 1)
angles = np.degrees(np.arccos(-np.sqrt(ratio[:, p] * ratio[:, q])))
ideal = np.degrees(np.arccos(-1 / 3))
angle_spread = np.sqrt(np.mean((angles - ideal)**2))
H = 4 * V1 * block_diag(*[np.outer(w, w) for w in u])
levels = np.linalg.eigvalsh(H + V2 * swap_matrix(pairs, N))
assert count_at(levels, V2) >= N and count_at(levels, -V2) >= N
assert levels[2 * N] - levels[2 * N - 1] >= bound - 1e-8
print(f"rms hybrid-angle spread = {angle_spread:.1f} degrees")
print(f"levels at V2 with angle spread = {count_at(levels, V2)}")
print(f"gap with angle spread = {levels[2*N]-levels[2*N-1]:.3f} eV")

# Neglected effect: one broken bond.
strength = np.ones(2 * N)
strength[0] = 0
levels = np.linalg.eigvalsh(
    hamiltonian(swap_matrix(pairs, N, strength), V1, V2))
assert np.sum(levels <= V2 + 1e-7) >= 2 * N - 1
print(f"broken bond: level 2N-1 = {levels[2*N-2]:.4f} eV")
print(f"broken bond: level 2N = {levels[2*N-1]:.4f} eV")
print(f"broken bond: level 2N+1 = {levels[2*N]:.4f} eV")

# Neglected effect: pi coupling of p orbitals on neighbouring sites.
V_pi = -1.0
pairs = orbital_pairs(crystal_bonds, N)
axis = np.zeros((4 * N, 3))
axis[pairs[:, 0]] = directions
axis[pairs[:, 1]] = -directions
Pi = np.zeros((4 * N, 4 * N))
for (i, j), d in zip(crystal_bonds, directions):
    a, e = slice(4 * i, 4 * i + 4), slice(4 * j, 4 * j + 4)
    across = np.eye(3) - np.outer(d, d)
    block = 0.75 * V_pi * axis[a] @ across @ axis[e].T
    Pi[a, e] += block
    Pi[e, a] += block.T
H = hamiltonian(swap_matrix(pairs, N), V1, V2)
levels, vectors = np.linalg.eigh(H)
flat = vectors[:, np.abs(levels - V2) < 1e-7]
shifts = np.linalg.eigvalsh(flat.T @ Pi @ flat)
levels = np.linalg.eigvalsh(H + Pi)
print(f"assumed pi coupling = {V_pi:.2f} eV")
print(f"first-order flat shifts: {shifts[0]:.3f} to {shifts[-1]:.3f} eV")
print(f"diamond gap with pi coupling = {abs(levels[2*N]-levels[2*N-1]):.3f} eV")

temperature = 300.0
thermal = constants.k * temperature / constants.e
print(f"thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print("success")
```

Printed output:

```
sites N = 216, orbitals = 864, bonds = 432
V1 = -1.75 eV, V2 = -4.50 eV
s level below p level by 7.00 eV
bond switches = 100
roots at eps=0: -9.2009 and 2.2009 eV
lower bound of gap = 2.0000 eV
diamond: components c=1, bipartite b=1
diamond: five-membered rings = 0
diamond: eps from -4.0000 to 4.0000
diamond: levels at V2 = 217
diamond: levels at -V2 = 217
diamond: lowest level = -11.5000 eV
diamond: highest filled = -4.5000 eV
diamond: lowest empty = -2.5000 eV
diamond: gap = 2.0000 eV
diamond: largest level error = 5.7e-14 eV
switched: components c=1, bipartite b=0
switched: five-membered rings = 44
switched: eps from -3.4574 to 4.0000
switched: levels at V2 = 216
switched: levels at -V2 = 217
switched: lowest level = -11.5000 eV
switched: highest filled = -4.5000 eV
switched: lowest empty = -1.2037 eV
switched: gap = 3.2963 eV
switched: largest level error = 6.0e-14 eV
gap increase by switching = 1.2963 eV
assumed rms bond-length spread = 2.0 %
rms width of filled flat levels = 0.122 eV
gap with length spread = 2.978 eV
rms hybrid-angle spread = 6.9 degrees
levels at V2 with angle spread = 216
gap with angle spread = 3.319 eV
broken bond: level 2N-1 = -4.5000 eV
broken bond: level 2N = -1.7817 eV
broken bond: level 2N+1 = -1.7091 eV
assumed pi coupling = -1.00 eV
first-order flat shifts: -1.533 to 2.667 eV
diamond gap with pi coupling = 0.000 eV
thermal energy at 300 K = 0.0259 eV
success
```
